# How released self-interstitials make the phosphorus kink and tail in silicon: test program

```python
"""Kink and tail of a high-concentration phosphorus profile in silicon.

Result under test: with fast interstitial-vacancy recombination and no net
point-defect flux, the interstitial supersaturation s is a function of the
local phosphorus concentration P, so P obeys one diffusion equation with
  D = a s (lam + sigma) + (b/s) (lam - sigma),
  sigma = dln s/dln P
        = -lam P (a s - b/s) / ((gI + a P) s + (gV + b P)/s).
nu = exp((EF-Ei)/kT); lam = dln(P nu)/dln P.
a(nu), b(nu): transport coefficients of phosphorus-interstitial (PI) and
phosphorus-vacancy (PV) pairs, polynomials whose terms are charges +, 0, -.
gI, gV: diffusivity times equilibrium concentration of free defects.
Internal units: cm, s, cm^-3. Lengths are printed in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.sparse import diags, kron, csc_matrix
from scipy.special import erfcinv

# Round model parameters, rough regime of phosphorus in silicon at 900 C
TEMP = 1173.15
TIME = 1800.0
P0 = 3e20
NI = 4e18
A = (8e-16, 4e-17, 2e-17)
B = (4e-17, 1e-17, 5e-18)
GI, GV = 6e4, 2e4
D_FREE, D_PAIR = 1e-6, 1e-10
R_CAPTURE = 5e-8
WAFER = 0.05
KT = const.k * TEMP / const.e

Y = np.linspace(np.log(P0), np.log(1e13), 4001)
P = np.exp(Y)


def electrons(conc, deg=0.0):
    """nu and lam from neutrality; deg adds the leading degeneracy term."""
    r = conc / NI
    nu = r / 2 + np.sqrt(r * r / 4 + 1)
    lam = 1 + (nu - 1 / nu) / (nu + 1 / nu)
    return nu * np.exp(deg * conc), lam + deg * conc


def poly(c, nu):
    return c[0] + c[1] * nu + c[2] * nu**2


def sigma_of(conc, s, a, b, lam):
    top = -lam * conc * (a * s - b / s)
    return top / ((GI + a * conc) * s + (GV + b * conc) / s)


def similarity(diff):
    """Profile depth/sqrt(time) and flux*sqrt(time) for a given D(P)."""
    flux = P * np.sqrt(diff.max())
    for _ in range(100):
        eta = cumulative_trapezoid(diff * P / flux, -Y, initial=0)
        below = cumulative_trapezoid((eta * P)[::-1], Y[::-1], initial=0)[::-1]
        new = 0.5 * (P[-1] * eta[-1] + below)
        change = np.max(np.abs(np.log(new / flux)))
        flux = np.sqrt(flux * new)
    assert change < 1e-8
    return eta, flux


def model(ac, bc, s_surface=1.0, deg=0.0, equilibrium=False):
    nu, lam = electrons(P, deg)
    a, b = poly(ac, nu), poly(bc, nu)
    if equilibrium:
        s, sig = np.ones_like(P), np.zeros_like(P)
    else:
        def rhs(y, w):
            c = np.exp(y)
            n, l = electrons(c, deg)
            return sigma_of(c, np.exp(w), poly(ac, n), poly(bc, n), l)
        sol = solve_ivp(rhs, (Y[0], Y[-1]), [np.log(s_surface)], t_eval=Y,
                        method="LSODA", rtol=1e-9, atol=1e-10)
        assert sol.success
        s = np.exp(sol.y[0])
        sig = sigma_of(P, s, a, b, lam)
    diff = a * s * (lam + sig) + b / s * (lam - sig)
    eta, flux = similarity(diff)
    root = np.sqrt(TIME)
    return dict(s=s, D=diff, x=eta * root, J=flux / root, a=a, b=b, nu=nu,
                lam=lam, sig=sig, slope=flux / root / (diff * P))


def at(level, values):
    return float(np.interp(-np.log(level), -Y, values))


# Test: diffusion plus drift, charge by charge, against the collapsed flux
X = sp.symbols("x")
s_f, p_f, f_f = [sp.Function(n)(X) for n in ("s", "p", "f")]
direct, coef = 0, 0
for q in (1, 0, -1):
    dq, kq = sp.symbols(f"d{q + 1} k{q + 1}", positive=True)
    cq = kq * s_f * p_f * sp.exp((1 - q) * f_f)
    direct += -dq * (sp.diff(cq, X) + q * cq * sp.diff(f_f, X))
    coef += dq * kq * sp.exp(-q * f_f)
collapsed = -coef * sp.diff(s_f * p_f * sp.exp(f_f), X)
assert sp.simplify(sp.expand(direct - collapsed)) == 0

# Test: profile solver against the constant-diffusivity solution
eta_c, _ = similarity(np.full_like(P, 1e-14))
for frac in (0.5, 1e-2, 1e-4):
    exact = 2 * np.sqrt(1e-14) * erfcinv(frac)
    assert abs(at(frac * P0, eta_c) / exact - 1) < 2e-3

full = model(A, B)
equil = model(A, B, equilibrium=True)
no_pv = model(A, (0, 0, 0))
frozen = model((sum(A), 0, 0), (sum(B), 0, 0))

# Test: closed tail supersaturation when only negative PI pairs carry P
only_minus = model((0, 0, A[2]), (0, 0, 0))
p_cross = (GI * NI**2 / A[2]) ** (1 / 3)
s_closed = (1 + (P0 / p_cross) ** 3) ** (2 / 3)
# the closed form drops terms of relative order (NI/p_cross)^2, a few percent
assert abs(only_minus["s"][-1] / s_closed - 1) < 0.05

# Test: causes of shoulder, kink and tail
doped = P > NI
i_min = int(np.argmin(full["D"][doped]))
d_min = full["D"][i_min]
assert 0 < i_min < doped.sum() - 1
assert full["D"][0] > 3 * d_min and full["D"][i_min:].max() > 3 * d_min
assert np.all(np.diff(equil["D"]) < 0)
seen = P > 1e16
assert np.all(np.diff(equil["slope"][seen]) > 0)
for case in (no_pv, frozen):
    assert case["D"][0] < 1.1 * case["D"][doped].min()
    assert case["s"][-1] > 1
vacancy_rich = model(A, (B[0], B[1], 1.5 * A[2]))
assert vacancy_rich["s"][-1] < 1

i_steep = int(np.argmax(full["slope"][P > 2e19]))
i_end = int((P > 1e17).sum())
i_flat = i_steep + int(np.argmin(full["slope"][i_steep:i_end]))
assert 0 < i_steep < (P > 2e19).sum() - 1
assert full["slope"][i_steep] > 2 * full["slope"][i_flat]
bend = np.gradient(-full["slope"], full["x"])
i_kink = i_steep + int(np.argmax(bend[i_steep:i_flat]))

# Independent simulation: P and s both evolve, with defect storage
CELLS, LENGTH = 240, 2e-4
faces = LENGTH * np.sinh(3 * np.linspace(0, 1, CELLS + 1)) / np.sinh(3)
centres = (faces[1:] + faces[:-1]) / 2
width = np.diff(faces)
gap = np.diff(np.concatenate(([0.0], centres)))


def evolve(_, z):
    conc, s = z[0::2] * NI, np.exp(z[1::2])
    ce, se = np.concatenate(([P0], conc)), np.concatenate(([1.0], s))
    nu_e, lam_e = electrons(ce)
    u = ce * nu_e
    nu_f, _ = electrons((ce[1:] + ce[:-1]) / 2)
    j_pi = -poly(A, nu_f) / nu_f * np.diff(se * u) / gap
    j_pv = -poly(B, nu_f) / nu_f * np.diff(u / se) / gap
    j_free = (-GI * np.diff(se) + GV * np.diff(1 / se)) / gap
    p_dot = -np.diff(np.append(j_pi + j_pv, 0.0)) / width
    net_dot = -np.diff(np.append(j_free + j_pi - j_pv, 0.0)) / width
    nu, lam = nu_e[1:], lam_e[1:]
    a, b = poly(A, nu), poly(B, nu)
    da = a + nu * (A[1] + 2 * A[2] * nu) * (lam - 1)
    db = b + nu * (B[1] + 2 * B[2] * nu) * (lam - 1)
    by_p = (s * da - db / s) / D_PAIR
    by_s = (GI / D_FREE + a * conc / D_PAIR
            + (GV / D_FREE + b * conc / D_PAIR) / s**2)
    out = np.empty_like(z)
    out[0::2] = p_dot / NI
    out[1::2] = (net_dot - by_p * p_dot) / by_s / s
    return out


start = np.zeros(2 * CELLS)
start[0::2] = (P0 * np.exp(-(centres / 2e-6) ** 2) + 1e14) / NI
near = diags([1, 1, 1], [-1, 0, 1], shape=(CELLS, CELLS))
pattern = csc_matrix(kron(near, np.ones((2, 2))))
run = solve_ivp(evolve, (0, TIME), start, method="BDF", rtol=1e-5,
                atol=1e-6, jac_sparsity=pattern, t_eval=[TIME])
assert run.success
p_sim, s_sim = run.y[0::2, -1] * NI, np.exp(run.y[1::2, -1])
keep = p_sim > 1e16
log_sim = -np.log(p_sim[keep])
assert np.all(np.diff(log_sim) > 0)


def sim_at(level, values):
    return float(np.interp(-np.log(level), log_sim, values[keep]))


levels = (1e20, 3e19, 1e19, 1e18, 1e17)
x_err = max(abs(sim_at(c, centres) / at(c, full["x"]) - 1) for c in levels)
s_err = max(abs(sim_at(c, s_sim) / at(c, full["s"]) - 1) for c in levels)
# grid, start profile and finite storage each contribute about a percent
assert x_err < 0.05 and s_err < 0.05

# Test: slope of the simulated profile = mean depth / (2 time D)
deeper = -cumulative_trapezoid(p_sim[::-1], centres[::-1], initial=0)[::-1]
mean_depth = centres + deeper / p_sim
slope_sim = -np.gradient(np.log(p_sim), centres)
slope_err = 0.0
for c in (1e20, 1e19, 1e18):
    law = sim_at(c, mean_depth) / (2 * TIME * at(c, full["D"]))
    slope_err = max(slope_err, abs(sim_at(c, slope_sim) / law - 1))
assert slope_err < 0.08

# Size of neglected effects. With D_PAIR as set, recombination is too slow in
# the steep drop, so the profile is the fast-recombination limit. pv_need is a
# mean from surface to kink with surface PI values; the drop needs far more.
mass = 1.08 * const.m_e
n_c = 2 * (2 * np.pi * mass * const.k * TEMP / const.h**2) ** 1.5 * 1e-6
ratio = P0 / n_c


def fermi_half(e):
    f = lambda t: 2 * t * t / (1 + np.exp(t * t - e))
    return 2 / np.sqrt(np.pi) * quad(f, 0, 12)[0]


level = brentq(lambda e: fermi_half(e) - ratio, -5, 10)
activity = np.exp(level) / ratio
deg = 1 / (np.sqrt(8) * n_c)
assert abs(np.exp(deg * P0) / activity - 1) < 0.03
degenerate = model(A, B, deg=deg)
injected = model(A, B, s_surface=2.0)
narrowing = np.exp(-0.05 / KT)
back_flux = np.max(GI * np.gradient(full["s"], full["x"]))
leak = GI * (full["s"][-1] - 1) / WAFER / back_flux
flight = np.sqrt(full["a"] / (4 * np.pi * R_CAPTURE * GI))
debye = np.sqrt(11.7 * const.epsilon_0 * const.k * TEMP
                / (const.e**2 * 2 * NI * 1e6))
stress = 180e9 * 1e-24 * P0
stress_ev = stress * 0.02e-27 / const.e
j_pv0 = (full["b"][0] * (full["lam"][0] - full["sig"][0])
         * full["J"][0] / full["D"][0])
pv_need = (j_pv0 / full["x"][i_kink]
           / (4 * np.pi * R_CAPTURE * full["a"][0] * P0))
pair_part = np.max(full["a"] * full["s"]) / D_PAIR

NM = 1e7
print(f"T = {TEMP:.2f} K, kT = {KT:.4f} eV, time = {TIME:.0f} s")
print(f"surface P = {P0:.1e}, n_i = {NI:.1e} cm^-3")
print("PI a0,a1,a2 (cm2/s):", *[f"{v:.1e}" for v in A])
print("PV b0,b1,b2 (cm2/s):", *[f"{v:.1e}" for v in B])
print(f"g_I = {GI:.1e}, g_V = {GV:.1e} cm^-1 s^-1")
print(f"simulation D free {D_FREE:.0e}, pair {D_PAIR:.0e} cm2/s")
print("P(cm^-3) nu s D(cm2/s) depth(nm) simulated depth(nm)")
print(f"{P0:.0e} {full['nu'][0]:.2f} 1.00 {full['D'][0]:.2e} 0 0")
for c in levels:
    print(f"{c:.0e} {at(c, full['nu']):.2f} {at(c, full['s']):.2f}"
          f" {at(c, full['D']):.2e} {at(c, full['x']) * NM:.0f}"
          f" {sim_at(c, centres) * NM:.0f}")
print(f"largest depth deviation = {100 * x_err:.1f} %")
print(f"largest s deviation = {100 * s_err:.1f} %")
print(f"largest slope-law deviation = {100 * slope_err:.1f} %")
print(f"minimum D = {d_min:.2e} cm2/s at P = {P[i_min]:.2e} cm^-3")
for name, i in (("steepest", i_steep), ("kink", i_kink),
                ("gentlest", i_flat)):
    print(f"{name}: P = {P[i]:.2e} cm^-3, x = {full['x'][i] * NM:.0f} nm,"
          f" decay length = {NM / full['slope'][i]:.0f} nm")
print("PI transport shares of charges +, 0, - (percent)")
for name, i in (("surface", 0), ("kink", i_kink), ("tail", -1)):
    n = full["nu"][i]
    parts = [100 * A[k] * n**k / full["a"][i] for k in range(3)]
    print(f"{name}:", *[f"{v:.1f}" for v in parts])
print(f"crossover Pc = {p_cross:.2e} cm^-3")
print(f"s_tail, PI- only: closed {s_closed:.1f},"
      f" integrated {only_minus['s'][-1]:.1f}")
print("case: s_tail, surface D (cm2/s), depth at 1e17 cm^-3 (nm)")
for name, m in (("full", full), ("s = 1", equil), ("no PV", no_pv),
                ("charge frozen at +", frozen),
                ("degenerate electrons", degenerate),
                ("surface s = 2", injected)):
    print(f"{name}: {m['s'][-1]:.1f}, {m['D'][0]:.2e},"
          f" {at(1e17, m['x']) * NM:.0f}")
print(f"PV-dominated case b2 = {1.5 * A[2]:.1e} cm2/s:"
      f" s_tail = {vacancy_rich['s'][-1]:.3f}")
print(f"surface degeneracy factor on nu = {activity:.2f}")
print(f"factor for 0.05 eV rough band-edge shift = {narrowing:.2f}")
print(f"leak into {WAFER * 1e4:.0f} um wafer / return flux = {leak:.1e}")
print(f"pair flight: surface {flight[0] * NM:.1f} nm,"
      f" kink {flight[i_kink] * NM:.1f} nm")
print(f"intrinsic screening length = {debye * 1e9:.1f} nm")
print(f"misfit stress = {stress / 1e6:.0f} MPa (rough),"
      f" energy = {stress_ev:.4f} eV")
print(f"PV needed for recombination, mean to kink (steep drop: far more) = {pv_need:.1e} cm^-3")
print(f"largest PI fraction of P = {pair_part:.1e}")
print("every check passed")
```

Printed output:

```
T = 1173.15 K, kT = 0.1011 eV, time = 1800 s
surface P = 3.0e+20, n_i = 4.0e+18 cm^-3
PI a0,a1,a2 (cm2/s): 8.0e-16 4.0e-17 2.0e-17
PV b0,b1,b2 (cm2/s): 4.0e-17 1.0e-17 5.0e-18
g_I = 6.0e+04, g_V = 2.0e+04 cm^-1 s^-1
simulation D free 1e-06, pair 1e-10 cm2/s
P(cm^-3) nu s D(cm2/s) depth(nm) simulated depth(nm)
3e+20 75.01 1.00 1.85e-13 0 0
1e+20 25.04 6.62 1.16e-14 140 141
3e+19 7.63 44.24 9.25e-14 206 208
1e+19 2.85 84.22 1.37e-13 337 340
1e+18 1.13 102.99 9.94e-14 531 535
1e+17 1.01 104.42 9.09e-14 652 657
largest depth deviation = 0.9 %
largest s deviation = 0.4 %
largest slope-law deviation = 5.7 %
minimum D = 1.15e-14 cm2/s at P = 1.05e+20 cm^-3
steepest: P = 1.02e+20 cm^-3, x = 139 nm, decay length = 20 nm
kink: P = 8.32e+19 cm^-3, x = 144 nm, decay length = 24 nm
gentlest: P = 1.71e+19 cm^-3, x = 272 nm, decay length = 124 nm
PI transport shares of charges +, 0, - (percent)
surface: 0.7 2.6 96.7
kink: 7.7 8.1 84.2
tail: 93.0 4.7 2.3
crossover Pc = 3.63e+19 cm^-3
s_tail, PI- only: closed 68.2, integrated 68.8
case: s_tail, surface D (cm2/s), depth at 1e17 cm^-3 (nm)
full: 104.6, 1.85e-13, 652
s = 1: 1.0, 2.90e-13, 266
no PV: 138.8, 5.32e-16, 706
charge frozen at +: 23.0, 7.33e-16, 279
degenerate electrons: 171.1, 6.03e-13, 852
surface s = 2: 260.7, 1.10e-13, 987
PV-dominated case b2 = 3.0e-17 cm2/s: s_tail = 0.016
surface degeneracy factor on nu = 1.61
factor for 0.05 eV rough band-edge shift = 0.61
leak into 500 um wafer / return flux = 2.9e-04
pair flight: surface 17.6 nm, kink 5.2 nm
intrinsic screening length = 2.9 nm
misfit stress = 54 MPa (rough), energy = 0.0067 eV
PV needed for recombination, mean to kink (steep drop: far more) = 1.7e+15 cm^-3
largest PI fraction of P = 1.2e-03
every check passed
```
